# Periodic trains of permeable steps as one cyclic sparse system: a program that tests the result

```python
"""Adatom diffusion on a periodic train of partly permeable steps.

Result under test: eliminating the terrace interiors gives a symmetric cyclic
tridiagonal system for the edge densities, whose solution obeys
    incorporation + desorption = deposition.
The balance alone cannot detect wrongly wired but conserving permeation.

Steps descend to the right. Terrace j lies to the right of step j.
width: terrace widths; D: diffusion coefficient; tau: desorption lifetime
flux: deposition per area and time; c_eq: equilibrium density at each step
k_low, k_up: attachment coefficients from the lower and upper terrace
perm: permeability coefficient of each step
Edge vector: left and right density of terrace 0, then of terrace 1, ...
Example units: nm, s, eV, K. The tests on random trains are dimensionless.
"""
from dataclasses import dataclass, replace
import numpy as np
from scipy.constants import physical_constants
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu, spsolve


@dataclass
class Train:
    width: np.ndarray
    k_low: np.ndarray
    k_up: np.ndarray
    perm: np.ndarray
    c_eq: np.ndarray
    D: float
    tau: float
    flux: float


def step_edges(n):
    lower = 2 * np.arange(n)
    return lower, (lower - 1) % (2 * n)


def links(first, second, strength, size):
    rows = np.concatenate([first, second])
    cols = np.concatenate([second, first])
    values = -np.concatenate([strength, strength])
    return coo_matrix((values, (rows, cols)), shape=(size, size)).tocsc()


def terrace_response(t):
    """Self response, cross response, and collecting length of an edge."""
    if np.isinf(t.tau):
        return t.D / t.width, t.D / t.width, t.width / 2
    lam = np.sqrt(t.D * t.tau)
    z = t.width / lam
    return (t.D / lam / np.tanh(z), t.D / lam / np.sinh(z),
            lam * np.tanh(z / 2))


def assemble(t):
    n = len(t.width)
    lower, upper = step_edges(n)
    own, cross, collect = terrace_response(t)
    diagonal, source = np.zeros(2 * n), np.zeros(2 * n)
    diagonal[lower] = t.k_low + t.perm + own
    diagonal[upper] = t.k_up + t.perm + np.roll(own, 1)
    source[lower] = t.k_low * t.c_eq + t.flux * collect
    source[upper] = t.k_up * t.c_eq + t.flux * np.roll(collect, 1)
    matrix = (diags(diagonal, format="csc")
              + links(lower, lower + 1, cross, 2 * n)
              + links(lower, upper, t.perm, 2 * n))
    return matrix.tocsc(), source


def solve(t):
    matrix, source = assemble(t)
    return spsolve(matrix, source)


def incorporation(t, edge):
    lower, upper = step_edges(len(t.width))
    return (t.k_low * (edge[lower] - t.c_eq)
            + t.k_up * (edge[upper] - t.c_eq))


def profile(t, edge, j, x):
    lam = np.sqrt(t.D * t.tau)
    w, far = t.width[j], t.flux * t.tau
    left, right = edge[2 * j] - far, edge[2 * j + 1] - far
    return far + (left * np.sinh((w - x) / lam)
                  + right * np.sinh(x / lam)) / np.sinh(w / lam)


def desorption(t, edge):
    """Desorption per length of step, by quadrature of the density."""
    nodes, weights = np.polynomial.legendre.leggauss(24)
    return sum(w / 2 * weights @ profile(t, edge, j, w * (nodes + 1) / 2)
               for j, w in enumerate(t.width)) / t.tau


def balance_defect(t, edge):
    return (incorporation(t, edge).sum() + desorption(t, edge)
            - t.flux * t.width.sum())


def grid_solution(t, cells):
    """Conservative grid of all terrace points; no analytic terrace solution."""
    n, points = len(t.width), cells + 1
    size = n * points
    diagonal, source = np.zeros(size), np.zeros(size)
    first, second, strength = [], [], []
    for j, w in enumerate(t.width):
        h = w / cells
        for i in range(cells):
            q = j * points + i
            for node in (q, q + 1):
                diagonal[node] += t.D / h + h / (2 * t.tau)
                source[node] += t.flux * h / 2
            first.append(q)
            second.append(q + 1)
            strength.append(t.D / h)
    low = np.arange(n) * points
    up = np.roll(low + cells, 1)
    for j in range(n):
        diagonal[low[j]] += t.k_low[j] + t.perm[j]
        diagonal[up[j]] += t.k_up[j] + t.perm[j]
        source[low[j]] += t.k_low[j] * t.c_eq[j]
        source[up[j]] += t.k_up[j] * t.c_eq[j]
        first.append(low[j])
        second.append(up[j])
        strength.append(t.perm[j])
    matrix = diags(diagonal, format="csc") + links(
        np.array(first), np.array(second), np.array(strength), size)
    density = spsolve(matrix.tocsc(), source)
    rates = (t.k_low * (density[low] - t.c_eq)
             + t.k_up * (density[up] - t.c_eq))
    return density.reshape(n, points), rates


# Irregular dimensionless train with strong desorption and unequal steps.
rng = np.random.default_rng(7)
trial = Train(rng.uniform(0.5, 3, 5), rng.uniform(1.5, 3, 5),
              rng.uniform(0.2, 0.8, 5), rng.uniform(0.3, 2, 5),
              rng.uniform(0, 0.5, 5), 1.0, 2.0, 1.0)
trial_edge = solve(trial)
trial_rates = incorporation(trial, trial_edge)
grid_errors = []
for cells in (50, 100, 200):
    grid_density, grid_rates = grid_solution(trial, cells)
    grid_errors.append(np.linalg.norm(grid_rates - trial_rates))
grid_order = np.log2(grid_errors[0] / grid_errors[1])
assert abs(grid_order - 2) < 0.1 and grid_errors[2] < 1e-4
for j, w in enumerate(trial.width):
    x = np.linspace(0, w, 201)
    assert np.allclose(profile(trial, trial_edge, j, x), grid_density[j],
                       rtol=1e-4, atol=1e-5)
assert abs(balance_defect(trial, trial_edge)) < 1e-11

# Matrix properties, and the singular case without any sink.
trial_matrix, trial_source = assemble(trial)
dense = trial_matrix.toarray()
assert np.allclose(dense, dense.T)
assert np.linalg.eigvalsh(dense).min() > 0 and np.linalg.inv(dense).min() > 0
zero = np.zeros(5)
closed = assemble(replace(trial, k_low=zero, k_up=zero, tau=np.inf))[0]
assert np.linalg.eigvalsh(closed.toarray())[0] < 1e-12
assert np.linalg.norm(closed @ np.ones(10)) < 1e-12

# Balance sees only the summed residual, even for a wrong density.
wrong_edge = trial_edge + rng.normal(0, 0.1, 10)
assert np.isclose(balance_defect(trial, wrong_edge),
                  (trial_matrix @ wrong_edge - trial_source).sum(), atol=1e-11)

# A period of one step agrees with four explicit copies.
one = Train(*(np.array([v]) for v in (1.7, 2.0, 0.4, 0.8, 0.2)), 1.0, 2.0, 1.0)
four = Train(*(np.full(4, v) for v in (1.7, 2.0, 0.4, 0.8, 0.2)), 1.0, 2.0, 1.0)
assert np.allclose(incorporation(four, solve(four)),
                   incorporation(one, solve(one))[0])

# Impermeable limit: local sharing of each terrace's deposition.
same_c = replace(trial, tau=np.inf, c_eq=np.full(5, 0.2),
                 k_low=np.full(5, 2.0), k_up=np.full(5, 0.4))
sealed = replace(same_c, perm=zero)
left_share = (sealed.width / 2 + 1 / 0.4) / (sealed.width + 1 / 2.0 + 1 / 0.4)
local_rates = (sealed.width * left_share
               + np.roll(sealed.width * (1 - left_share), 1))
assert np.allclose(incorporation(sealed, solve(sealed)), local_rates)

# Transparent limit: one density per step; attachment asymmetry disappears.
clear = replace(trial, tau=np.inf, perm=np.full(5, 1e7))
reduced, reduced_source = np.zeros((5, 5)), np.zeros(5)
for j in range(5):
    reduced[j, j] += clear.k_low[j] + clear.k_up[j]
    reduced_source[j] += (clear.k_low[j] + clear.k_up[j]) * clear.c_eq[j]
    right = (j + 1) % 5
    bond = clear.D / clear.width[j]
    reduced[j, j] += bond
    reduced[right, right] += bond
    reduced[j, right] -= bond
    reduced[right, j] -= bond
    reduced_source[[j, right]] += clear.flux * clear.width[j] / 2
one_density = np.linalg.solve(reduced, reduced_source)
clear_rates = incorporation(clear, solve(clear))
assert np.allclose(clear_rates, (clear.k_low + clear.k_up)
                   * (one_density - clear.c_eq), atol=1e-5)
swapped = replace(clear, k_low=clear.k_up, k_up=clear.k_low)
assert np.allclose(clear_rates, incorporation(swapped, solve(swapped)), atol=1e-5)
partial = replace(clear, perm=np.full(5, 0.5))
partial_swap = replace(swapped, perm=partial.perm)
assert np.max(abs(incorporation(partial, solve(partial))
                  - incorporation(partial_swap, solve(partial_swap)))) > 0.01

# Uniform velocity is independent of permeability without desorption.
for strength in (0.0, 0.3, 10.0):
    uniform = replace(same_c, width=np.full(5, 1.6), perm=np.full(5, strength))
    assert np.allclose(incorporation(uniform, solve(uniform)), 1.6)
# Without desorption and with the same c_eq at every step, common scaling of
# all surface mobilities leaves the rates unchanged.
faster = replace(same_c, D=3.0, k_low=3 * same_c.k_low,
                 k_up=3 * same_c.k_up, perm=3 * same_c.perm)
assert np.allclose(incorporation(faster, solve(faster)),
                   incorporation(same_c, solve(same_c)))

# Rough effective parameters in the regime of GaAs(001) epitaxy.
kB = physical_constants["Boltzmann constant in eV/K"][0]
lattice = 0.565
site_density = 2 / lattice**2
hop_length = lattice / np.sqrt(2)
layer_height = lattice / 2
temperature, attempt, layers_per_second = 900.0, 1e13, 0.5
E_diff, E_des, E_form = 1.30, 2.50, 0.40
E_low, E_up, E_perm = 0.15, 0.25, 0.10
line_energy = 0.30
widths = np.array([12., 20., 15., 22., 10., 18., 14., 17.])


def example_train(T, barrier):
    kT = kB * T
    D = hop_length**2 * attempt * np.exp(-E_diff / kT) / 4
    def coefficient(extra):
        return np.full(len(widths), D / hop_length * np.exp(-extra / kT))
    return Train(widths, coefficient(E_low), coefficient(E_up),
                 coefficient(barrier),
                 np.full(len(widths), site_density * np.exp(-E_form / kT)),
                 D, np.exp(E_des / kT) / attempt,
                 layers_per_second * site_density)


def velocities(t):
    return incorporation(t, solve(t)) / site_density


case = example_train(temperature, E_perm)
n = len(widths)
edge = solve(case)
speed = velocities(case)
speed_sealed = velocities(replace(case, perm=np.zeros(n)))
deposited = case.flux * widths.sum()
incorporated = incorporation(case, edge).sum()
desorbed = desorption(case, edge)
defect = balance_defect(case, edge)
assert abs(defect) < 1e-10 * deposited
assert np.allclose(grid_solution(case, 100)[1] / site_density, speed, rtol=1e-7)

# Faulty wiring: one error conserves atoms, the other does not.
matrix, source = assemble(case)
lower, upper = step_edges(n)
miswired = (matrix - links(lower, upper, case.perm, 2 * n)
            + links(lower, lower + 1, case.perm, 2 * n)).tocsc()
miswired_edge = spsolve(miswired, source)
miswired_defect = balance_defect(case, miswired_edge)
miswired_speed = incorporation(case, miswired_edge) / site_density
miswired_error = np.max(abs(miswired_speed / speed - 1))
assert abs(miswired_defect) < 1e-10 * deposited and miswired_error > 0.01
opened = (matrix - links(lower[:1], upper[:1], case.perm[:1], 2 * n)).tocsc()
opened_edge = spsolve(opened, source)
opened_defect = balance_defect(case, opened_edge)
assert np.isclose(opened_defect,
                  -case.perm[0] * (opened_edge[0] + opened_edge[-1]))
assert abs(opened_defect) > 0.01 * deposited


def repeated(number):
    values = (widths.mean(), case.k_low[0], case.k_up[0],
              case.perm[0], case.c_eq[0])
    return Train(*(np.full(number, v) for v in values),
                 case.D, case.tau, case.flux)


# Decay of the influence of one widened terrace in a long uniform train.
regular = repeated(24)
own, cross, _ = (v[0] for v in terrace_response(regular))
p = case.perm[0]
trace = ((case.k_low[0] + p + own) * (case.k_up[0] + p + own)
         - cross**2 - p**2) / (cross * p)
decay = 2 / (trace + np.sqrt(trace**2 - 4))
changed_width = regular.width.copy()
changed_width[0] += 2.0
change = velocities(replace(regular, width=changed_width)) - velocities(regular)
measured_decay = change[4] / change[3]
assert np.isclose(measured_decay, decay, rtol=1e-6)

# Sparse factors grow in proportion to the number of steps.
fill = []
for number in (1000, 2000):
    factors = splu(assemble(repeated(number))[0], permc_spec="NATURAL",
                   diag_pivot_thresh=0.0, options={"SymmetricMode": True})
    fill.append(factors.nnz)
assert fill[1] < 2.1 * fill[0]

# Sizes of neglected effects, and sensitivity to rough inputs.
kT = kB * temperature
peak, peak_terrace = max(
    (profile(case, edge, j, np.linspace(0, w, 401)).max(), j)
    for j, w in enumerate(widths))
log_super = np.log(peak / case.c_eq[0])
assert log_super > 0
nucleus_energy = np.pi * line_energy**2 / (site_density * kT * log_super)
nuclei = (case.D * peak**2 * np.exp(-nucleus_energy / kT)
          * widths[peak_terrace]**2 / layers_per_second)
motion = speed.max() * widths.max() / case.D
relaxation = widths.max()**2 / case.D * layers_per_second
hot = np.max(abs(velocities(example_train(temperature + 20, E_perm)) / speed - 1))
barrier_shift = max(np.max(abs(velocities(
    example_train(temperature, E_perm + s)) / speed - 1)) for s in (-0.05, 0.05))
growth = speed.sum() * layer_height / widths.sum()

print(f"temperature {temperature:.0f} K; thermal energy {kT:.5f} eV")
print(f"lattice parameter (rough) {lattice:.3f} nm; hop length {hop_length:.4f} nm")
print(f"site density {site_density:.4f} nm^-2; layer height {layer_height:.4f} nm")
print(f"attempt rate {attempt:.1e} s^-1")
print(f"diffusion, desorption, formation energy {E_diff:.2f} {E_des:.2f} {E_form:.2f} eV")
print(f"extra barriers: lower, upper, permeation {E_low:.2f} {E_up:.2f} {E_perm:.2f} eV")
print(f"deposition {layers_per_second:.2f} layers/s = {case.flux:.4f} nm^-2 s^-1")
print(f"mean terrace {widths.mean():.2f} nm; miscut "
      f"{np.degrees(np.arctan(layer_height / widths.mean())):.3f} degree")
print(f"diffusion coefficient {case.D:.4e} nm^2/s = {case.D * 1e-14:.3e} cm^2/s")
print(f"desorption lifetime {case.tau:.4f} s")
print(f"desorption length {np.sqrt(case.D * case.tau):.2f} nm")
print(f"equilibrium density {case.c_eq[0]:.6f} nm^-2")
print(f"lower attachment coefficient {case.k_low[0]:.3f} nm/s")
print(f"upper attachment coefficient {case.k_up[0]:.3f} nm/s")
print(f"permeability coefficient {case.perm[0]:.3f} nm/s")
print("step; right terrace nm; lower, upper density nm^-2; speed, sealed speed nm/s")
for j in range(n):
    print(f"{j} {widths[j]:.1f} {edge[lower[j]]:.6f} {edge[upper[j]]:.6f} "
          f"{speed[j]:.5f} {speed_sealed[j]:.5f}")
print(f"deposition per step length {deposited:.8f} nm^-1 s^-1")
print(f"incorporation per step length {incorporated:.8f} nm^-1 s^-1")
print(f"desorption per step length {desorbed:.8f} nm^-1 s^-1")
print(f"relative balance defect {abs(defect) / deposited:.1e}")
print(f"largest speed change from permeability "
      f"{100 * np.max(abs(speed / speed_sealed - 1)):.3f} percent")
print(f"growth rate {growth:.6f} nm/s = {3.6 * growth:.5f} um/h")
print(f"miswired relative balance defect {abs(miswired_defect) / deposited:.1e}")
print(f"miswired largest speed error {100 * miswired_error:.3f} percent")
print(f"missing closing link: defect {opened_defect:.4f} nm^-1 s^-1")
print(f"influence factor per step: formula {decay:.7f}, solve {measured_decay:.7f}")
print(f"factor entries per unknown, 1000 and 2000 steps "
      f"{fill[0] / 2000:.3f} {fill[1] / 4000:.3f}")
print(f"random train: observed grid order {grid_order:.4f}")
print(f"peak density {peak:.6f} nm^-2; coverage {100 * peak / site_density:.4f} percent")
print(f"step motion number (speed x width / D) {motion:.3e}")
print(f"terrace diffusion time / layer time {relaxation:.3e}")
print(f"assumed island edge energy {line_energy:.2f} eV/nm")
print(f"critical island energy {nucleus_energy:.4f} eV")
print(f"rough islands per square of widest terrace per layer {nuclei:.2e}")
print(f"largest speed change for +20 K {100 * hot:.4f} percent")
print(f"largest speed change for permeation barrier +/-0.05 eV "
      f"{100 * barrier_shift:.4f} percent")
print("all tests passed")
```

Output:

```
temperature 900 K; thermal energy 0.07756 eV
lattice parameter (rough) 0.565 nm; hop length 0.3995 nm
site density 6.2652 nm^-2; layer height 0.2825 nm
attempt rate 1.0e+13 s^-1
diffusion, desorption, formation energy 1.30 2.50 0.40 eV
extra barriers: lower, upper, permeation 0.15 0.25 0.10 eV
deposition 0.50 layers/s = 3.1326 nm^-2 s^-1
mean terrace 16.00 nm; miscut 1.012 degree
diffusion coefficient 2.0957e+04 nm^2/s = 2.096e-10 cm^2/s
desorption lifetime 9.9858 s
desorption length 457.46 nm
equilibrium density 0.036060 nm^-2
lower attachment coefficient 7582.821 nm/s
upper attachment coefficient 2088.601 nm/s
permeability coefficient 14448.358 nm/s
step; right terrace nm; lower, upper density nm^-2; speed, sealed speed nm/s
0 12.0 0.040618 0.041600 7.36269 7.08248
1 20.0 0.041140 0.041537 7.97336 8.21635
2 15.0 0.041463 0.042581 8.71225 8.60943
3 22.0 0.041823 0.042432 9.09819 9.40353
4 10.0 0.040896 0.042336 7.94490 7.63654
5 18.0 0.040647 0.041000 7.19776 7.25440
6 14.0 0.040960 0.041952 7.89365 7.87572
7 17.0 0.040923 0.041577 7.72461 7.82593
deposition per step length 400.97110189 nm^-1 s^-1
incorporation per step length 400.39100005 nm^-1 s^-1
desorption per step length 0.58010184 nm^-1 s^-1
relative balance defect 8.5e-16
largest speed change from permeability 4.038 percent
growth rate 0.141046 nm/s = 0.50776 um/h
miswired relative balance defect 0.0e+00
miswired largest speed error 18.703 percent
missing closing link: defect -336.8144 nm^-1 s^-1
influence factor per step: formula 0.0925845, solve 0.0925845
factor entries per unknown, 1000 and 2000 steps 6.042 6.021
random train: observed grid order 1.9998
peak density 0.051110 nm^-2; coverage 0.8158 percent
step motion number (speed x width / D) 9.551e-03
terrace diffusion time / layer time 1.155e-02
assumed island edge energy 0.30 eV/nm
critical island energy 1.6683 eV
rough islands per square of widest terrace per layer 2.41e-05
largest speed change for +20 K 0.2602 percent
largest speed change for permeation barrier +/-0.05 eV 0.2757 percent
all tests passed
```
